# Nonbonding Orbitals and EPR Spectral Width of Benzyl and Phenalenyl

## Question

Benzyl is a planar CH₂ group attached to a six-membered ring. Its ring carbons are called ipso (attached to CH₂), ortho, meta and para. Phenalenyl is three fused six-membered rings sharing a central carbon. Its rim of twelve carbons repeats the sequence alpha, beta, alpha, junction three times, and the centre is bonded to the three junctions. Each alpha and beta carbon carries one proton; the junctions and the centre carry none.

Treat the π electrons in the Hückel model: all site energies are zero, and the Hamiltonian matrix element is $-|\beta|$ between bonded carbons and zero otherwise. Star alternate carbons so that no two starred atoms are neighbours and the starred set is the larger one.

A proton on carbon $i$ has hyperfine coupling $a=Q\rho_i$ (McConnell's relation), where $\rho_i$ is the π spin density, normalized to $\sum_i\rho_i=1$. Take $Q=-2.5$ mT, a round value, for all protons. The extent $E$ is the separation of the outermost EPR lines.

**(a)** Derive the rule obeyed by the nonbonding orbital and find its squared coefficients in benzyl.

**(b)** Do the same for phenalenyl.

**(c)** Express $E$ through the couplings and evaluate it for both radicals in the Hückel model.

**(d)** Let $n_i$ be the number of protons on carbon $i$ and $N$ the total magnitude of the negative spin densities. Find $E/|Q|$ in terms of these quantities and the $|\rho_i|$. When does $E$ exceed $|Q|$?

**(e)** Add an on-site repulsion $U\sum_i n_{i\alpha}n_{i\beta}$, with $U>0$. Show that, to first order in $U$, unstarred atoms acquire negative spin density in both radicals.

**(f)** For $U=|\beta|$, use the numerical densities to discuss the extents of the two spectra.

## Model answers

### (a) The starring rule and benzyl

For an orbital with coefficients $c_i$ and energy $\varepsilon$, the Hückel equation at atom $i$ is

$$-|\beta|\sum_{j\ \text{bonded to}\ i}c_j=\varepsilon c_i .$$

At $\varepsilon=0$ the coefficients around every atom must sum to zero. The neighbours of an unstarred atom are all starred, so the conditions at unstarred atoms involve starred coefficients alone.

In benzyl the starred atoms are CH₂, the two ortho carbons and para; the other three are unstarred. Let the para coefficient be $x$. The conditions are:

- at each meta carbon, $c_{\text{ortho}}+x=0$, so $c_{\text{ortho}}=-x$;
- at ipso, $c_{\text{CH}_2}+2c_{\text{ortho}}=0$, so $c_{\text{CH}_2}=2x$.

The unstarred coefficients obey the conditions at the starred atoms. At CH₂, whose one carbon neighbour is ipso, $c_{\text{ipso}}=0$. At each ortho carbon, $c_{\text{ipso}}+c_{\text{meta}}=0$, so $c_{\text{meta}}=0$. Normalization gives

$$(2x)^2+2(-x)^2+x^2=7x^2=1 .$$

The squared coefficients are therefore $4/7$ on CH₂, $1/7$ on each ortho carbon and on para, and zero on ipso and meta.

### (b) Phenalenyl

The six alpha carbons and the centre are starred; the three beta and three junction carbons are unstarred. Number the alpha coefficients $a_1,\dots,a_6$ around the rim, with a beta carbon between atoms 1 and 2, and call the central coefficient $z$. The beta conditions are

$$a_1+a_2=0,\qquad a_3+a_4=0,\qquad a_5+a_6=0,$$

and the junction conditions are

$$a_2+a_3+z=0,\qquad a_4+a_5+z=0,\qquad a_6+a_1+z=0.$$

Adding the junction conditions gives $\sum_m a_m+3z=0$. The beta conditions make the sum over $a_m$ vanish, so $z=0$. Then $a_2=-a_1$, $a_3=-a_2=a_1$, and so on: the alpha coefficients alternate in sign with equal magnitude.

The unstarred coefficients vanish by a rank argument. The six conditions on seven starred unknowns leave one free parameter, so their matrix has rank $7-1=6$. Its transpose governs the six unstarred coefficients. It also has rank six, which leaves the zero solution.

Normalization gives $6a_1^2=1$. Each alpha carbon has squared coefficient $1/6$, and all other carbons have zero. The centre is starred but empty: starring permits a nonzero coefficient without guaranteeing one.

### (c) Extent in the Hückel model

In a strong field, to first order in the hyperfine interaction, a line is displaced by $-\sum_p a_pm_p$, where the sum runs over protons and $m_p=\pm\tfrac12$. The largest displacement is reached when every term has the same sign, and equals $\tfrac12\sum_p|a_p|$. The smallest is its negative. Hence

$$E=\sum_p|a_p|=|Q|\sum_i n_i|\rho_i| .$$

Couplings of opposite sign do not cancel in the extent, because each proton can point either way.

In the Hückel ground state the doubly occupied orbitals have no net spin at any atom, so $\rho_i=c_i^2$, the squared nonbonding coefficient. For benzyl

$$\frac{E}{|Q|}=2\cdot\frac47+2\cdot\frac17+\frac17=\frac{11}{7},\qquad E=3.93\ \text{mT}.$$

For phenalenyl

$$\frac{E}{|Q|}=6\cdot\frac16=1,\qquad E=2.50\ \text{mT}.$$

So the Hückel model puts benzyl above $|Q|$ but phenalenyl at $|Q|$.

### (d) What makes the extent exceed $|Q|$

Let $P$ be the sum of the positive spin densities. Normalization reads $P-N=1$, so

$$\sum_i|\rho_i|=P+N=1+2N .$$

Writing $n_i=1+(n_i-1)$ in the result of (c) gives

$$\frac{E}{|Q|}=1+2N+\sum_i(n_i-1)|\rho_i| .$$

The extent exceeds $|Q|$ when the last two terms have a positive sum. Negative density contributes $2N$. A CH₂ carbon contributes $+|\rho_i|$ because it has a second proton. A carbon without a proton contributes $-|\rho_i|$ because its density is not seen in the proton spectrum.

Thus $E>|Q|$ is not a general law. If $N=0$, no carbon has more than one proton, and some density lies on a bare carbon, then $E<|Q|$. In Hückel benzyl $N=0$, and the whole excess of $4/7$ comes from the second CH₂ proton. In phenalenyl an excess requires negative density.

### (e) Negative density from repulsion

**Unperturbed populations.** The Hückel Hamiltonian connects only starred with unstarred atoms. Reversing the signs of an orbital's unstarred coefficients therefore reverses its energy. Bonding and antibonding orbitals form pairs with equal squared coefficients. Completeness at atom $i$ gives

$$2\sum_{k\ \text{bonding}}c_{ki}^2+c_i^2=1 .$$

The $\beta$ electrons fill the bonding orbitals; the $\alpha$ electrons fill these and the nonbonding orbital. Hence

$$n_{i\beta}=\frac{1-c_i^2}{2},\qquad n_{i\alpha}=\frac{1+c_i^2}{2}.$$

**First-order response.** The number operator $n_{i\sigma}$ moves at most one electron, so to first order only single excitations $k\to a$ change its mean value. For an $\alpha$ excitation the matrix element of the repulsion is $U\sum_jc_{kj}c_{aj}n_{j\beta}$. Dividing by $-(\varepsilon_a-\varepsilon_k)$ gives the admixed amplitude, and the two cross terms in the mean value give a factor 2:

$$\delta n_{i\alpha}=-2U\sum_j n_{j\beta}S^\alpha_{ij},\qquad
S^\sigma_{ij}=\sum_{k\ \text{occ},\,a\ \text{empty}}\frac{c_{ki}c_{ai}c_{kj}c_{aj}}{\varepsilon_a-\varepsilon_k}.$$

Here "occupied" and "empty" refer to spin $\sigma$. The constant $\tfrac12$ in $n_{j\beta}$ drops out because $\sum_jc_{kj}c_{aj}=0$. The remaining $-c_j^2/2$ gives $\delta n_{i\alpha}=+U\sum_jc_j^2S^\alpha_{ij}$. For $\beta$ electrons the source is $+c_j^2/2$, which gives $\delta n_{i\beta}=-U\sum_jc_j^2S^\beta_{ij}$. Subtracting,

$$\delta\rho_i=U\sum_jc_j^2\left(S^\alpha_{ij}+S^\beta_{ij}\right).$$

**The sign.** Let $i$ be unstarred. Since $c_i=0$, excitations into or out of the nonbonding orbital contribute nothing, and both sums run from bonding $k$ to antibonding $a$. Sites $j$ with $c_j\ne0$ are starred. Let $a$ be the partner of bonding orbital $k'$, so that $c_{ai}=-c_{k'i}$, $c_{aj}=c_{k'j}$ and $\varepsilon_a=e_{k'}$, where $e_k=|\varepsilon_k|$. With $x_k=c_{ki}c_{kj}$,

$$S^\alpha_{ij}=S^\beta_{ij}=-\sum_{k,k'}\frac{x_kx_{k'}}{e_k+e_{k'}} .$$

Inserting $1/(e_k+e_{k'})=\int_0^\infty e^{-(e_k+e_{k'})t}\,dt$ turns the double sum into a square:

$$\delta\rho_i=-2U\sum_jc_j^2\int_0^\infty K_{ij}(t)^2\,dt,\qquad
K_{ij}(t)=\sum_{k\ \text{bonding}}x_ke^{-e_kt}.$$

This cannot be positive. It is strictly negative if $i$ is bonded to some $j$ with $c_j\ne0$. To see this, expand the Hamiltonian element in orbitals. The two members of each pair contribute equally, so $-|\beta|=-2\sum_ke_kx_k$. Then $K'_{ij}(0)=-\sum_ke_kx_k=-|\beta|/2$, and $K_{ij}$ cannot vanish for all $t$. Every unstarred atom in benzyl and phenalenyl has such a neighbour.

Physically, an $\alpha$ electron meets fewer $\beta$ electrons where the nonbonding density is large, while a $\beta$ electron meets more $\alpha$ electrons there. The two spins in the bonding orbitals shift differently, leaving excess $\beta$ spin on unstarred atoms. Since $\sum_ic_{ki}c_{ai}=0$, the total spin is unchanged, and the starred atoms together gain what the unstarred atoms lose. An individual starred atom need not gain: in benzyl the first-order change at para is slightly negative, $-0.003\,U/|\beta|$.

### (f) Reading the numbers

**Phenalenyl.** The first-order slopes $d\rho/d(U/|\beta|)$ are $+0.0260$ at alpha and $-0.0302$ at beta. With six alpha and three beta protons, for small $U$,

$$\frac{E}{|Q|}\simeq1+\left(6\times0.0260+3\times0.0302\right)\frac{U}{|\beta|}
\simeq1+0.25\,\frac{U}{|\beta|}.$$

The excess therefore begins as soon as a small repulsion is switched on. At $U=|\beta|$ this estimate gives $E=3.12$ mT. For these first-order densities, the formula of (d) separates the causes: $2N=0.32$, while the bare junctions and centre contribute $-0.07$, leaving $0.25$. The corresponding first-order couplings are $-0.48$ mT at alpha and $+0.08$ mT at beta; their opposite signs do not reduce the width.

**Benzyl.** Exact diagonalization of this seven-site model at $U=|\beta|$ gives $\rho=0.656$ at CH₂, $0.157$ at ortho, $-0.032$ at meta, $0.146$ at para and $-0.051$ at ipso. Thus

$$\frac{E}{|Q|}=2(0.656)+2(0.157)+2(0.032)+0.146\simeq1.84,\qquad E=4.59\ \text{mT}.$$

Here $2N=0.231$. The proton-number term is $0.656-0.051=0.605$, so the second CH₂ proton remains the larger cause of the excess. First-order theory gives $1.85$, about 0.6% above the exact model value, but this figure flatters the approximation. Most of the extent is the Hückel value $11/7$; the increase over it is $0.275$ in first order against $0.265$ exactly, about 4% too large relative to the exact increase. The site errors also partly cancel: first order is too high by $0.014$ at CH₂ and too low by $0.005$ at ortho and $0.006$ at para, where its shift from $1/7$ has the wrong sign ($-0.003$ against $+0.003$). The negative densities at ipso and meta are reproduced to about $0.001$. None of this fixes the error for phenalenyl, whose densities here are first-order only.

**Limits.** The model omits repulsion between different atoms and unequal bond lengths, and uses one $Q$ for both CH₂ and ring CH protons. Its widths illustrate the mechanism and are not predictions of measured spectra. In a measurement the outer lines may also be missed. With all nine phenalenyl protons coupled, each outermost line comes from one of $2^9=512$ proton configurations and carries $1/512$ of the total intensity. Overlooking it would make the extent appear too small.

The densities and extents are listed in the numerical output below.

## Numbers as computed

```
Chosen Q = -2.5 mT; chosen U/|beta| = 1.0
benzyl CH2: c^2 = 4/7, slope d rho/d(U/|beta|) = +0.09906
  Hueckel proton coupling = -1.4286 mT
benzyl ipso: c^2 = 0, slope d rho/d(U/|beta|) = -0.05103
benzyl ortho: c^2 = 1/7, slope d rho/d(U/|beta|) = +0.00890
  Hueckel proton coupling = -0.3571 mT
benzyl meta: c^2 = 0, slope d rho/d(U/|beta|) = -0.03132
  Hueckel proton coupling = -0.0000 mT
benzyl para: c^2 = 1/7, slope d rho/d(U/|beta|) = -0.00317
  Hueckel proton coupling = -0.3571 mT
benzyl Hueckel: 12 lines, extent = 3.9286 mT, extent/|Q| = 1.57143
phenalenyl alpha: c^2 = 1/6, slope d rho/d(U/|beta|) = +0.02597
  Hueckel proton coupling = -0.4167 mT
phenalenyl beta: c^2 = 0, slope d rho/d(U/|beta|) = -0.03019
  Hueckel proton coupling = -0.0000 mT
phenalenyl junction: c^2 = 0, slope d rho/d(U/|beta|) = -0.02258
phenalenyl centre: c^2 = 0, slope d rho/d(U/|beta|) = +0.00249
phenalenyl Hueckel: 7 lines, extent = 2.5000 mT, extent/|Q| = 1.00000
benzyl CH2 at chosen U: rho exact = +0.6561, first order = +0.6705
benzyl ipso at chosen U: rho exact = -0.0509, first order = -0.0510
benzyl ortho at chosen U: rho exact = +0.1568, first order = +0.1518
benzyl meta at chosen U: rho exact = -0.0324, first order = -0.0313
benzyl para at chosen U: rho exact = +0.1461, first order = +0.1397
phenalenyl alpha at chosen U: rho first order = +0.1926, Q*rho = -0.4816 mT
phenalenyl beta at chosen U: rho first order = -0.0302, Q*rho = +0.0755 mT
phenalenyl junction at chosen U: rho first order = -0.0226, Q*rho = +0.0565 mT
phenalenyl centre at chosen U: rho first order = +0.0025, Q*rho = -0.0062 mT
benzyl exact: N = 0.1157, 2N = 0.2314, sum (n-1)|rho| = +0.6052
  extent = 4.5914 mT, extent/|Q| = 1.8365
benzyl first order: N = 0.1137, 2N = 0.2274, sum (n-1)|rho| = +0.6195
  extent = 4.6170 mT, extent/|Q| = 1.8468
phenalenyl first order: N = 0.1583, 2N = 0.3166, sum (n-1)|rho| = -0.0702
  extent = 3.1160 mT, extent/|Q| = 1.2464
```
